# Heavy tails of the local energy in auxiliary-field Monte Carlo, part 1

(Sections cited here and not found follow in the second part.)

## 1. The decision

An auxiliary-field Monte Carlo run reports an energy as an average of local energies, and now and then one walker returns a local energy far from all the others. Two things must then be decided: whether the error bar \(\sqrt{\mathrm{var}/N_s}\) from \(N_s\) samples means anything, and whether the local energy may be capped at some value \(X\) at a tolerable bias. Both depend on how fast the probability of a spike of size \(x\) falls. If \(P(\text{spike}>x)\propto x^{-\nu}\), the variance exists only for \(\nu>2\), and in a plain average of spikes of one sign with \(\nu>1\) the bias of a cap falls as \(X^{1-\nu}\). The exponent is built from separate pieces: the order \(k\) of the pole of the local energy at a zero of the overlap with the trial state, the number \(d\) of conditions that define that zero, and the power \(p\) with which the sampling weight vanishes there. The poles of the Green's functions bear only on the first, and do not settle it: simple poles of the two spins can combine into \(k=2\), and a vanishing residue can remove the pole of the local energy.

## 2. First contribution: the pole of \(G\)

Take \(N\) fermions of one spin in \(M\) orthonormal orbitals. The walker \(|\Phi\rangle\) and the trial \(|\Psi\rangle\) are Slater determinants, given by \(M\times N\) coefficient matrices \(\Phi\), \(\Psi\). Their overlap is \(\det S\) with \(S=\Psi^\dagger\Phi\). Define
\[
G_{ij}=\frac{\langle\Psi|c_j^\dagger c_i|\Phi\rangle}{\langle\Psi|\Phi\rangle},\qquad E_L=\frac{\langle\Psi|H|\Phi\rangle}{\langle\Psi|\Phi\rangle}.
\]
The operator \(e^{\alpha c_j^\dagger c_i}\) acts on each orbital as the matrix \(e^{\alpha E_{ji}}\), where \(E_{ji}\) has a single 1 in row \(j\), column \(i\). Hence \(\langle\Psi|e^{\alpha c_j^\dagger c_i}|\Phi\rangle=\det(S+\alpha\Psi^\dagger E_{ji}\Phi+\dots)\). With \(\partial\det S=\det S\,\mathrm{tr}(S^{-1}\partial S)\) and the cyclic property of the trace, the term linear in \(\alpha\) gives
\[
G=\Phi S^{-1}\Psi^\dagger=\frac{\Phi\,\mathrm{adj}(S)\,\Psi^\dagger}{\det S}.
\]
The same device gives two-body averages. Apply \(e^{\alpha c_i^\dagger c_k}e^{\alpha' c_j^\dagger c_l}\) and expand \(\ln\det=\mathrm{tr}\ln\) to order \(\alpha\alpha'\). The product of the two linear terms gives \(G_{ki}G_{lj}\), the quadratic term of the logarithm gives \(-\mathrm{tr}(GE_{ik}GE_{jl})=-G_{li}G_{kj}\), and the product \(E_{ik}E_{jl}=\delta_{kj}E_{il}\) gives \(\delta_{kj}G_{li}\). Since \(c_i^\dagger c_kc_j^\dagger c_l=\delta_{kj}c_i^\dagger c_l+c_i^\dagger c_j^\dagger c_lc_k\), the last piece drops out:
\[
\langle c_i^\dagger c_j^\dagger c_lc_k\rangle=G_{ki}G_{lj}-G_{li}G_{kj}.
\]

Move the walker along a smooth path through a simple zero: \(S=S_0+sS_1+\dots\), \(\det S=\delta\,s+O(s^2)\), \(\delta\neq0\). Because \(\delta=\mathrm{tr}(\mathrm{adj}(S_0)S_1)\), the adjugate of \(S_0\) is not zero, so some minor of size \(N-1\) survives and \(S_0\) has rank \(N-1\). Because \(S_0\,\mathrm{adj}(S_0)=\det S_0=0\), every column of the adjugate lies in the one-dimensional null space, so \(\mathrm{adj}(S_0)=uv^\dagger\). Then
\[
G_{ij}=\frac{x_i\,y_j^*}{s}+O(1),\qquad x=\Phi_0u/\delta,\quad y=\Psi v .
\]
The pole is simple and its residue has rank one. The direct and exchange products each grow as \(s^{-2}\), but their \(s^{-2}\) coefficients are \(x_ky_i^*x_ly_j^*\) and \(x_ly_i^*x_ky_j^*\), which are equal. The double pole cancels and at most a simple one remains. As an instance, take four orbitals, two spinless fermions, random two-body integrals and a random straight path through a zero, and read the order of each pole from the logarithm of the ratio of values at two small \(s\) a factor ten apart. The orders are 1.000 and 0.000 for the two nonzero singular values of \(G\), 2.000 for the direct term alone, and 1.000 for direct minus exchange.

With two spins the total overlap is \(O=O_\uparrow O_\downarrow\), and the opposite-spin term \(G^\uparrow G^\downarrow\) has no exchange partner. It has a simple pole in \(s\) where one factor vanishes and a double pole where both vanish together. In every case \(E_LO=\langle\Psi|H|\Phi\rangle\) is a polynomial in the walker coefficients and stays finite, so \(E_L\) has at most a simple pole in \(O\). The pole is absent if this numerator vanishes on the node to the same order as \(O\); at a double zero, a numerator that vanishes only as \(s\) still leaves a simple pole in \(s\).

## 3. Second contribution: the codimension of the node

For one electron in two orbitals write \(\phi=a\psi+a_\perp\psi_\perp\), with \(\psi\) the normalized trial orbital and \(\psi_\perp\) orthogonal to it. Then \(S=a\) and
\[
G=|\psi\rangle\langle\psi|+z\,|\psi_\perp\rangle\langle\psi|,\qquad z=a_\perp/a .
\]
Suppose first that nothing favours any direction of \(\phi\). For real orbitals \(z=\tan\alpha\), with \(\alpha\) uniform over a period \(\pi\). The condition \(|z|>r\) holds within \(\arctan(1/r)\) of the node on either side, so \(P=(2/\pi)\arctan(1/r)\to2/(\pi r)\). For complex orbitals take \(a,a_\perp\) as independent complex Gaussians, so that \(|a|^2\) and \(|a_\perp|^2\) are exponential variables, and \(P=\int_0^\infty e^{-w}e^{-r^2w}dw=1/(1+r^2)\to r^{-2}\). At \(r=10\) the laws give 0.06345 and 0.00990; drawing Gaussian random orbitals gives 0.06365 and 0.00992. The pole is the same in both; the exponent differs because \(a=0\) is one real condition in the first case (\(d=1\)) and two in the second (\(d=2\)).

In general let \(s\) be the distance to the node, let the spike be \(|\varepsilon|\simeq(A/s)^k\), and let the weight per unit volume vanish as \(s^p\). The transverse volume element is \(s^{d-1}ds\), and \(|\varepsilon|>x\) means \(s<A\,x^{-1/k}\). To leading order at large \(x\),
\[
P(|\varepsilon|>x)\propto\int_0^{Ax^{-1/k}}s^{p+d-1}ds\propto x^{-\nu},\qquad \nu=\frac{p+d}{k},
\]
the density falls as \(x^{-1-\nu}\), and the absolute moment of order \(m\) exists only for \(m<\nu\). This form assumes that \(A\) stays bounded over all transverse directions. It does not hold where two independent real nodes cross and the spike is \(1/(s_\uparrow s_\downarrow)\): the region \(s_\uparrow s_\downarrow<1/x\) gives \(P\propto x^{-1}\ln x\) for a flat weight and \(x^{-2}\ln x\) for the weight \(s_\uparrow s_\downarrow\), the exponents of the single nodes with a logarithm added.

## 4. A two-orbital walk that can be solved

The power \(p\) comes from the dynamics, so a model is needed. Take two sites, one electron of each spin, and
\[
H=-t\sum_\sigma(c_{1\sigma}^\dagger c_{2\sigma}+c_{2\sigma}^\dagger c_{1\sigma})+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad t,U>0 .
\]
Energies are in units of \(t\), imaginary time in \(1/t\). Let \(q=(n_1-n_2)/2\). On the four basis states \(q=\pm1\) when both electrons share a site and \(q=0\) otherwise, so the interaction is \(Uq^2\). For a standard normal \(\eta\), \(\langle e^{i\eta\theta}\rangle=e^{-\theta^2/2}\), which gives the charge form of the Hubbard–Stratonovich transformation,
\[
e^{-\Delta\tau Uq^2}=\big\langle e^{i\eta\sqrt{2U\Delta\tau}\,q}\big\rangle .
\]
Each electron receives the phase \(e^{+i\eta\sigma}\) on site 1 and \(e^{-i\eta\sigma}\) on site 2, with \(\sigma=\sqrt{U\Delta\tau/2}\). Define
\[
|\xi\rangle=\tfrac1{\sqrt2}(e^{i\xi},e^{-i\xi})=\cos\xi\,|+\rangle+i\sin\xi\,|-\rangle ,
\]
where \(|\pm\rangle=(1,\pm1)/\sqrt2\) have one-body energies \(\mp t\). The field sends \(\xi\to\xi+\eta\sigma\). Hopping multiplies the two components by \(e^{\pm t\Delta\tau}\), so \(\tan\xi\to e^{-2t\Delta\tau}\tan\xi\), and the squared norm becomes \(w=e^{2t\Delta\tau}\cos^2\xi+e^{-2t\Delta\tau}\sin^2\xi\). Both spins see the same operations, so a walker that starts as \(|\xi\xi\rangle=|\xi\rangle_\uparrow|\xi\rangle_\downarrow\) keeps that form and gains the factor \(\sqrt w\sqrt w=w\). Since \(|\xi+\pi\rangle=-|\xi\rangle\), the pair state has period \(\pi\); take \(-\pi/2<\xi\le\pi/2\).

To first order in \(\Delta\tau\), \(\sec^2\xi\,d\xi=-2t\Delta\tau\tan\xi\) gives \(d\xi=-t\sin2\xi\,\Delta\tau\); \(w=1+2t\cos2\xi\,\Delta\tau\); and \(\tfrac12\sigma^2=D\Delta\tau\) with \(D=U/4\). For a smooth periodic \(g\), the average of \(w\,g(\xi')\) over one step is \(g+\Delta\tau L^\dagger g\) with
\[
L^\dagger g=Dg''-t\sin2\xi\,g'+2t\cos2\xi\,g .
\]
Write the projected state as \(\int\rho(\xi)|\xi\xi\rangle d\xi\), with \(\rho\) the weighted walker density. Integration by parts gives \(\partial_\tau\rho=L\rho\),
\[
L\rho=D\rho''+t(\sin2\xi\,\rho)'+2t\cos2\xi\,\rho=D\rho''+t\sin2\xi\,\rho'+4t\cos2\xi\,\rho .
\]
The adjoint closes on two functions: \(L^\dagger1=2t\cos2\xi\), and \(L^\dagger\cos2\xi=-4D\cos2\xi+2t\sin^22\xi+2t\cos^22\xi=2t-U\cos2\xi\). For \(g_0=1+\mu\cos2\xi\) the condition \(L^\dagger g_0=\lambda g_0\) reads \(2t\mu=\lambda\) and \(2t-U\mu=\lambda\mu\), that is
\[
\lambda^2+U\lambda-4t^2=0,\qquad\lambda=-\tfrac U2+\sqrt{\tfrac{U^2}4+4t^2},\qquad g_0=1+\frac{\lambda}{2t}\cos2\xi .
\]
The square root is smaller than \(U/2+2t\), so \(0<\lambda<2t\) and \(g_0>0\). One step has a strictly positive kernel (a Gaussian times \(w\)), so by the Perron–Frobenius theorem the leading eigenvalue \(\lambda_1\) of \(L\) is simple, with an eigenfunction \(\rho\ge0\). Then \(\lambda_1\int g_0\rho=\int g_0L\rho=\lambda\int g_0\rho\) with \(\int g_0\rho>0\), so \(\lambda_1=\lambda\). The walk starts from \(|00\rangle\), which has positive amplitude on all four basis states. The ground state has positive amplitudes too, because all off-diagonal elements of \(H\) are non-positive. The two overlap, and the growth rate of the projected state is \(\lambda=-E_0\). To first order in \(\Delta\tau\), one step averages \(|\xi\xi\rangle\) to \(e^{-\Delta\tau H}|\xi\xi\rangle\), so for any bra
\[
L^\dagger\langle\Psi|\xi\xi\rangle=-\langle\Psi|H|\xi\xi\rangle .
\]

The stationary \(\rho\) vanishes nowhere: at a zero of a non-negative smooth function \(\rho=\rho'=0\), and a linear second-order equation then forces \(\rho\equiv0\). Free walkers therefore populate any node a trial state may have. The symmetry \(\xi\to-\xi\) and the simplicity of \(\lambda\) make \(\rho\) even, \(\rho=\pi^{-1}\sum_{n\ge0}a_n\cos2n\xi\), with \(a_0=1\) for unit norm. With \(C_n=\cos2n\xi\), use \(\sin2\xi\sin2n\xi=(C_{n-1}-C_{n+1})/2\) and \(\cos2\xi\,C_n=(C_{n-1}+C_{n+1})/2\):
\[
LC_n=-4n^2D\,C_n+t(2-n)C_{n-1}+t(2+n)C_{n+1},\qquad LC_0=4tC_1 .
\]
Collecting coefficients gives \(\lambda a_0=ta_1\), \((\lambda+U)a_1=4ta_0\), and \((\lambda+4m^2D)a_m=t(m+1)a_{m-1}-t(m-1)a_{m+1}\) for \(m\ge2\).

## 5. Third contribution: the residue

Choose the trial \(\psi_\uparrow=|\beta\rangle\), \(\psi_\downarrow=|-\beta\rangle\), \(0\le\beta<\pi/4\), \(b=\cos2\beta\). Since \(\langle\beta|\xi\rangle=\cos(\xi-\beta)\),
\[
O=\cos(\xi-\beta)\cos(\xi+\beta)=\tfrac12(\cos2\xi+b),
\]
which is real, so \(d=1\). From \(|\xi\rangle=\cos(\xi-\beta)|\beta\rangle+\sin(\xi-\beta)|\beta+\pi/2\rangle\) the form of section 3 holds with \(z_\uparrow=\tan(\xi-\beta)\) and \(z_\downarrow=\tan(\xi+\beta)\). With \(|\beta+\pi/2\rangle=(ie^{i\beta},-ie^{-i\beta})/\sqrt2\),
\[
G^\uparrow_{11}=\tfrac12(1+iz_\uparrow),\quad G^\uparrow_{22}=\tfrac12(1-iz_\uparrow),\quad G^\uparrow_{12}+G^\uparrow_{21}=b-z_\uparrow\sin2\beta ,
\]
where the last follows from \(\tfrac i2(e^{2i\beta}-e^{-2i\beta})=-\sin2\beta\); the down-spin elements follow from \(\beta\to-\beta\). The kinetic part is \(-t[2b+(z_\downarrow-z_\uparrow)\sin2\beta]\). The interaction part is \(\tfrac U4[(1+iz_\uparrow)(1+iz_\downarrow)+(1-iz_\uparrow)(1-iz_\downarrow)]=\tfrac U2(1-z_\uparrow z_\downarrow)\). The difference of tangents is \(z_\downarrow-z_\uparrow=\sin2\beta/O\). The product is \(z_\uparrow z_\downarrow=(b-\cos2\xi)/(2O)=b/O-1\), because \(\cos2\xi=2O-b\). Therefore
\[
E_L^{\rm kin}=-2tb-\frac{2t(1-b^2)}{2O},\qquad E_L^{\rm int}=U-\frac{bU}{2O},
\]
\[
E_L=E_\infty-\frac{R}{2O},\qquad E_\infty=U-2tb,\qquad R=2t(1-b^2)+bU>0 .
\]
In this model the local energy is exactly a constant plus a simple pole in the overlap. Call \(\varepsilon=E_\infty-E_L=R/(2O)\) the spike. It is positive where \(O>0\): a walker approaching the node from the positive side reports \(E_L\to-\infty\). That sign follows from \(R>0\), which \(b>0\) guarantees; for \(b<0\) the two parts of \(R\) compete, and where \(R=0\) the local energy is constant. At \(U=0\) and \(\beta>0\) the pole exists but \(D=0\), and a walker at \(\xi=0\) never moves toward it; at \(U=0\) and \(\beta=0\), \(R=0\) and there is no pole.

The nodes are at \(\pm\xi_n\), \(\xi_n=\pi/2-\beta\). With \(s=\xi_n-\xi\), \(\cos(\xi+\beta)=\sin s\) and \(\cos(\xi-\beta)=\sin(s+2\beta)\), so exactly
\[
O=\sin s\,\sin(s+2\beta).
\]
For \(\beta>0\) and \(s\ll2\beta\), \(O\simeq s\sin2\beta\) and \(\varepsilon\simeq A/s\) with \(A=R/(2\sin2\beta)\), so \(k=1\). If the normalized weight is \(\kappa s^p\) on the positive side of each of the two nodes,
\[
P(\varepsilon>x)\simeq\frac{2\kappa}{p+1}\Big(\frac Ax\Big)^{p+1},\qquad f(x)=-\frac{dP}{dx}\simeq2\kappa A^{p+1}x^{-p-2}.
\]
The residue sets the amplitude and leaves the exponent alone.

## 6. Fourth contribution: the sampling weight

**Case A, free projection.** Walkers are distributed as \(\rho\), so \(p=0\), \(\kappa_A=\rho(\xi_n)\), and \(f\propto x^{-2}\), with an equal tail at negative \(\varepsilon\) from the far side of the node. The mean of \(|\varepsilon|\) diverges, gaining \(\int xf\,dx=2\kappa_AA\ln10\) per decade from each sign. This heaviest tail does no harm, because the estimator is \(\int\rho\,OE_L/\int\rho\,O\) and \(OE_L=E_\infty O-R/2\) is bounded. It is also exact: \(-\int\rho L^\dagger O=-\lambda\int\rho\,O\), so the ratio is \(E_0\). The price is the cancellation between signs in the denominator.

**Case B, walkers drawn from \(|O|\rho/Z_B\), carrying the sign of \(O\)**, with \(Z_B=\int|O|\rho\). Now \(p=1\), \(\kappa_B=\rho(\xi_n)\sin2\beta/Z_B\), and \(f\propto x^{-3}\). The averaged quantity is \(\mathrm{sign}(O)E_L\), whose second moment gains \(2\kappa_BA^2\ln10\) per decade from each side. The variance diverges logarithmically.

The tail exponent is set by the pole order, the codimension of the node and the sampling weight; in the two-site model, free projection gives a density falling as \(x^{-2}\), and sampling from \(|O|\rho\) gives \(x^{-3}\) with a logarithmically divergent variance. What remains is to treat the constrained path, coincident zeros and the finite time step, to check the laws numerically, and to weigh the bias of a cap.
